# Why Liquid Structure Can Lengthen the Elastic Path of Slow Electrons: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: in a dense liquid the elastic scattering rate per length is
    1/L_el = n * integral |f|^2 S(q) dOmega,   q = 2 k sin(theta/2),
and S(q -> 0) = n kB T kappa_T << 1 makes L_el long for slow electrons.
Amplitudes varying independently by a relative rms spread d add d^2 to S.
Symbols: n number density, f = -a scattering amplitude, a scattering length,
S structure factor, k electron wavenumber in the mean potential of the liquid,
kappa_T isothermal compressibility, eta packing fraction, L_m momentum-loss
length. Lengths are in nm except in reduced-unit tests and SI conversions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.special import gammaln

rng = np.random.default_rng(12345)
hbar, m_e, e, kB = const.hbar, const.m_e, const.e, const.k

# Rough liquid data (tetramethylsilane regime) and round model parameters
density = 4.4            # nm^-3
diameter = 0.57          # nm
temperature = 295.0      # K
molar_mass = 88.2        # g/mol
refractive_index = 1.36
a = -0.05                # nm, effective scattering length in the liquid
spread = 0.2             # relative rms spread of the amplitude
kT = kB * temperature
eta = np.pi * density * diameter**3 / 6

# Percus-Yevick structure factor from its direct correlation function
nodes, weights = np.polynomial.legendre.leggauss(80)
s_node, s_weight = (nodes + 1) / 2, weights / 2
lam1 = (1 + 2 * eta)**2 / (1 - eta)**4
lam2 = -(1 + eta / 2)**2 / (1 - eta)**4
c_direct = -(lam1 + 6 * eta * lam2 * s_node + eta / 2 * lam1 * s_node**3)


def structure(q):
    x = np.atleast_1d(q)[:, None] * diameter
    kernel = np.sinc(x * s_node / np.pi)
    nc = 24 * eta * (kernel @ (s_weight * s_node**2 * c_direct))
    return 1 / (1 - nc)


mu_node, mu_weight = np.polynomial.legendre.leggauss(200)


def averages(k):
    """Angular means of S for the elastic and the momentum-loss rates."""
    s = structure(k * np.sqrt(2 * (1 - mu_node)))
    return (0.5 * np.sum(mu_weight * s),
            0.5 * np.sum(mu_weight * s * (1 - mu_node)))


def wavenumber(energy_eV):
    return np.sqrt(2 * m_e * energy_eV * e) / hbar * 1e-9


S0 = structure(0.0)[0]
assert abs(S0 / ((1 - eta)**4 / (1 + 2 * eta)**2) - 1) < 1e-10


# Independent equation of state: Carnahan-Starling pressure, differentiated
def pressure_cs(dens):
    y = np.pi * dens * diameter**3 / 6
    return dens * (1 + y + y**2 - y**3) / (1 - y)**3


step = 1e-4
S0_cs = 2 * step / (pressure_cs(density + step) - pressure_cs(density - step))
assert abs(S0 / S0_cs - 1) < 0.15   # Percus-Yevick is approximate

# Compressibility rule: explicit grand-canonical sum for hard rods of length 1
rod_density, length = 0.8, 2000.0
log_z = np.log(rod_density / (1 - rod_density)) + rod_density / (1 - rod_density)
count = np.arange(0, int(length))
log_p = count * (log_z + np.log(length - count)) - gammaln(count + 1)
prob = np.exp(log_p - log_p.max())
prob /= prob.sum()
mean_n = np.sum(prob * count)
fluct = np.sum(prob * (count - mean_n)**2) / mean_n


def rod_pressure(dens):
    return dens / (1 - dens)


rule = 2e-5 / (rod_pressure(rod_density + 1e-5) - rod_pressure(rod_density - 1e-5))
assert abs(fluct / rule - 1) < 0.02


# Wave equation in one dimension: exact transfer through weak delta scatterers
def mean_log_loss(rod, k, beta, n_scat=4000, n_real=4000):
    right = np.zeros(n_real, complex)
    left = np.ones(n_real, complex)
    for _ in range(n_scat):
        kick = 1j * beta * (right + left)
        right, left = right - kick, left + kick
        gap = rod + rng.exponential(1 / rod_density - rod, n_real)
        phase = np.exp(1j * k * gap)
        right, left = right * phase, left * phase.conj()
    return np.mean(2 * np.log(np.abs(left))) / n_scat


k1, beta1 = 0.5, 0.01
k_in = np.sqrt(k1**2 - 2 * rod_density * k1 * beta1)   # in the mean potential
single = (beta1 * k1 / k_in)**2                        # reflection by one
phi = np.exp(2j * k_in) / (1 - 2j * k_in * (1 / rod_density - 1))
S_rods = (1 - abs(phi)**2) / abs(1 - phi)**2
wave_rods = mean_log_loss(1.0, k1, beta1) / single
wave_random = mean_log_loss(0.0, k1, beta1) / single
assert abs(wave_rods / S_rods - 1) < 0.10     # sampling noise and end effects
assert abs(wave_random - 1) < 0.10

# Three-dimensional hard spheres: Monte Carlo and explicit sums of waves
n_rep, cells = 32, 3
basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
grid = np.array([[i, j, l] for i in range(cells) for j in range(cells)
                 for l in range(cells)])
lattice = ((grid[:, None, :] + basis).reshape(-1, 3) / cells).T
n_mol = lattice.shape[1]
box = (n_mol / density)**(1 / 3)
pos = np.repeat(lattice[:, None, :], n_rep, axis=1).copy()
min_sq, hop = (diameter / box)**2, 0.15 * diameter / box
waves = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0],
                  [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1], [3, 3, 3]])
plain, varied = [], []
for sweep in range(400):
    moves = hop * (2 * rng.random((n_mol, 3, n_rep)) - 1)
    for i in range(n_mol):
        old = pos[:, :, i].copy()
        trial = old + moves[i]
        d = pos - trial[:, :, None]
        d -= np.rint(d)
        r2 = np.einsum('ijk,ijk->jk', d, d)
        r2[:, i] = 9.0
        pos[:, :, i] = np.where(r2.min(axis=1) > min_sq, trial, old)
    if sweep >= 200 and sweep % 5 == 0:
        wave = np.exp(2j * np.pi * np.einsum('wx,xrn->wrn', waves, pos))
        amp = 1 + spread * rng.choice([-1.0, 1.0], (n_rep, n_mol))
        plain.append(np.mean(abs(wave.sum(-1))**2, axis=1) / n_mol)
        varied.append(np.mean(abs((wave * amp).sum(-1))**2, axis=1) / n_mol)
plain, varied = np.mean(plain, axis=0), np.mean(varied, axis=0)
q_box = 2 * np.pi / box
S_mc = np.array([plain[:3].mean(), plain[3:9].mean()])
S_py = structure(q_box * np.array([1, np.sqrt(2)]))
extra = (varied[:9] - plain[:9]).mean()
assert plain[9] < 4.0                             # the start lattice has melted
assert np.all(abs(S_mc / S_py - 1) < 0.20)        # noise, size, approximation
assert abs(extra / spread**2 - 1) < 0.12

# Small-k laws and the loss of the effect at large k
S2 = (structure(0.05)[0] - S0) / 0.05**2
el_small, m_small = averages(0.1)
assert abs((el_small - S0) / (S2 * 0.01) - 2) < 0.03
assert abs((m_small - S0) / (S2 * 0.01) - 8 / 3) < 0.04
assert abs(averages(40.0)[0] - 1) < 0.05

# Momentum-loss length from a random walk at 1 eV (unit elastic path)
k_walk = wavenumber(1.0)
mu_grid = np.linspace(-1, 1, 4001)
pdf = structure(k_walk * np.sqrt(2 * (1 - mu_grid)))
cdf = np.concatenate([[0], np.cumsum((pdf[1:] + pdf[:-1]) / 2)])
cdf /= cdf[-1]
n_walk = 200000
uz, z = np.ones(n_walk), np.zeros(n_walk)
for _ in range(10):
    z += rng.exponential(1.0, n_walk) * uz
    mu = np.interp(rng.random(n_walk), cdf, mu_grid)
    azimuth = 2 * np.pi * rng.random(n_walk)
    uz = uz * mu + np.sqrt(np.clip((1 - uz**2) * (1 - mu**2), 0, None)) * np.cos(azimuth)
el_walk, m_walk = averages(k_walk)
walk_length = z.mean()
assert abs(walk_length / (el_walk / m_walk) - 1) < 0.04

# Worked example
rate_one = density * 4 * np.pi * a**2             # nm^-1, coherent amplitude
L_gas = 1 / (rate_one * (1 + spread**2))          # nm


def momentum_length(k, d):
    return 1 / (rate_one * (averages(k)[1] + d**2))


x_lag, w_lag = np.polynomial.laguerre.laggauss(30)


def mobility(length_function):
    lengths = np.array([length_function(wavenumber(x * kT / e)) for x in x_lag])
    mean_vL = np.sqrt(2 * kT / m_e) * 2 / np.sqrt(np.pi) * np.sum(
        w_lag * x_lag * lengths) * 1e-9
    return e * mean_vL / (3 * kT) * 1e4           # cm^2/(V s)


mob_liquid = mobility(lambda k: momentum_length(k, spread))
mob_coherent = mobility(lambda k: momentum_length(k, 0.0))
mob_gas = mobility(lambda k: L_gas)

# The same mobility from the Boltzmann equation with a numerical derivative
v = np.linspace(0, 8 * np.sqrt(kT / m_e), 3001)
f0 = (m_e / (2 * np.pi * kT))**1.5 * np.exp(-m_e * v**2 / (2 * kT))
L_v = np.array([momentum_length(m_e * u / hbar * 1e-9, spread) for u in v[::10]])
L_v = np.interp(v, v[::10], L_v) * 1e-9
mob_boltz = e / m_e * simpson(-np.gradient(f0, v) * L_v * 4 * np.pi * v**2 / 3,
                              x=v) * 1e4
assert abs(mob_boltz / mob_liquid - 1) < 0.01

# Sizes of neglected effects at the mean thermal energy
E_th = 1.5 * kT / e
k_th = wavenumber(E_th)
v_th = hbar * k_th * 1e9 / m_e
L_th = 1 / (rate_one * (averages(k_th)[0] + spread**2))
kappa = S0 / (density * 1e27 * kT)
mass = molar_mass * 1e-3 / const.N_A
sound = np.sqrt(kT / (mass * S0))
V0 = 2 * np.pi * hbar**2 * density * 1e27 * a * 1e-9 / m_e / e
q_long = np.linspace(0, 80 / diameter, 6001)
J = 2 / np.pi * simpson(structure(q_long) - 1, x=q_long)
J_closed = -4 * np.pi * density * diameter**2 * (10 - 2 * eta + eta**2) / (
    20 * (1 + 2 * eta))
assert abs(J / J_closed - 1) < 0.01
local = 1 / (1 + a * J)
optical = (refractive_index**2 - 1) / (refractive_index**2 + 2)
alpha = 3 * optical / (4 * np.pi * density)
a0 = const.physical_constants['Bohr radius'][0] * 1e9
polar = np.pi * alpha * k_th / (3 * a0)

print(f"Number density: {density:.2f} nm^-3; diameter: {diameter:.2f} nm")
print(f"Temperature: {temperature:.0f} K; molar mass: {molar_mass:.1f} g/mol")
print(f"Scattering length a: {a:.3f} nm; amplitude spread d: {spread:.2f}")
print(f"Packing fraction: {eta:.4f}")
print(f"S(0) Percus-Yevick: {S0:.4f}; 1/S(0): {1/S0:.1f}")
print(f"S(0) from Carnahan-Starling pressure: {S0_cs:.4f}")
print(f"Curvature S2: {S2:.5f} nm^2")
print(f"Isothermal compressibility from S(0): {kappa*1e9:.2f} GPa^-1")
print(f"Hard rods, var N/<N>: sum {fluct:.4f}, compressibility {rule:.4f}")
print(f"1D wave loss / independent loss, hard rods: {wave_rods:.4f}")
print(f"1D structure factor S(2k), hard rods: {S_rods:.4f}")
print(f"1D wave loss / independent loss, random places: {wave_random:.3f}")
for j in range(2):
    print(f"3D q = {q_box*np.sqrt(j+1):.2f} nm^-1: S Monte Carlo {S_mc[j]:.4f},"
          f" Percus-Yevick {S_py[j]:.4f}")
print(f"Incoherent addition: Monte Carlo {extra:.4f}, d^2 {spread**2:.4f}")
print(f"Cross-section 4 pi a^2: {4*np.pi*a**2:.5f} nm^2")
print(f"Independent-molecule mean free path: {L_gas:.2f} nm")
print("Columns: E meV | k nm^-1 | <S>_el | <S>_m | L_el nm | L_m nm | L_el/L_gas")
for energy in [0.010, E_th, 0.1, 0.3, 1.0, 3.0]:
    k = wavenumber(energy)
    el, mo = averages(k)
    L_el = 1 / (rate_one * (el + spread**2))
    L_m = 1 / (rate_one * (mo + spread**2))
    print(f"{energy*1e3:7.1f} | {k:.3f} | {el:.4f} | {mo:.4f} | {L_el:.2f} |"
          f" {L_m:.2f} | {L_el/L_gas:.2f}")
el_th = averages(k_th)[0]
print(f"Thermal L_el with d = 0: {1/(rate_one*el_th):.1f} nm;"
      f" gain at d = 0: {1/el_th:.1f}")
print(f"Walk at 1 eV, L_m/L_el: walk {walk_length:.3f}, formula {el_walk/m_walk:.3f}")
print(f"Mobility, independent molecules: {mob_gas:.1f} cm^2/(V s)")
print(f"Mobility, liquid with d = {spread:.1f}: {mob_liquid:.0f} cm^2/(V s)")
print(f"Mobility, liquid with d = 0: {mob_coherent:.0f} cm^2/(V s)")
print(f"Mobility from Boltzmann integral, d = {spread:.1f}: {mob_boltz:.0f} cm^2/(V s)")
print(f"Mean potential V0 from a: {V0:.3f} eV")
print(f"Thermal k*L: independent {k_th*L_gas:.1f}, liquid {k_th*L_th:.1f}")
print(f"Thermal electron speed: {v_th/1e3:.0f} km/s; isothermal sound speed: {sound/1e3:.2f} km/s")
print(f"Largest sound-wave energy transfer / electron energy (isothermal speed): {4*sound/v_th:.3f}")
print(f"Largest sound-wave quantum / kT (isothermal speed): {2*hbar*sound*k_th*1e9/kT:.3f}")
print(f"Local-field factor on exciting wave only (estimate): {local:.2f}")
print(f"Partial factor on mean free path, from exciting wave only: {1/local**2:.2f}")
print(f"Polarizability from index {refractive_index:.2f}: {alpha:.4f} nm^3")
print(f"Free-molecule polarization term at thermal k: {polar:.3f} nm")
print(f"Field where drift speed at zero-field mobility equals isothermal sound speed: "
      f"{sound/(mob_liquid*1e-4)*1e-8:.2e} MV/cm")
print("OK")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 148, in <module>
    assert plain[9] < 4.0                             # the start lattice has melted
           ^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The three-dimensional hard-sphere simulation started every copy from a crystal lattice. In 200 equilibration sweeps the copies had not all lost that order, so the wave sum at the lattice's own reflection stayed far above the value of about 2 expected in a liquid at this density. Each copy now starts from random positions, with overlapping spheres pushed apart before the simulation begins. The check for leftover crystal order keeps its limit of 4, its value is now also printed, and no other test, tolerance or example value is changed.

Diff:

```diff
@@ -114,13 +114,26 @@
 
 # Three-dimensional hard spheres: Monte Carlo and explicit sums of waves
-n_rep, cells = 32, 3
-basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
-grid = np.array([[i, j, l] for i in range(cells) for j in range(cells)
-                 for l in range(cells)])
-lattice = ((grid[:, None, :] + basis).reshape(-1, 3) / cells).T
-n_mol = lattice.shape[1]
+n_rep, n_mol = 32, 108
 box = (n_mol / density)**(1 / 3)
-pos = np.repeat(lattice[:, None, :], n_rep, axis=1).copy()
-min_sq, hop = (diameter / box)**2, 0.15 * diameter / box
+contact = diameter / box
+
+
+def disordered_start():
+    """Random points in a unit box, pushed apart until no spheres overlap."""
+    points = rng.random((3, n_mol))
+    for _ in range(5000):
+        d = points[:, :, None] - points[:, None, :]
+        d -= np.rint(d)
+        dist = np.sqrt(np.einsum('xij,xij->ij', d, d))
+        np.fill_diagonal(dist, 9.0)
+        if dist.min() > contact:
+            return points
+        push = np.clip(1.03 * contact - dist, 0, None) / dist
+        points = points + 0.4 * np.einsum('xij,ij->xi', d, push)
+    raise RuntimeError("overlaps remain in the starting positions")
+
+
+pos = np.stack([disordered_start() for _ in range(n_rep)], axis=1)
+min_sq, hop = contact**2, 0.15 * contact
 waves = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0],
                   [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1], [3, 3, 3]])
@@ -146,5 +159,5 @@
 S_py = structure(q_box * np.array([1, np.sqrt(2)]))
 extra = (varied[:9] - plain[:9]).mean()
-assert plain[9] < 4.0                             # the start lattice has melted
+assert plain[9] < 4.0          # no crystal order: an fcc crystal reflects here
 assert np.all(abs(S_mc / S_py - 1) < 0.20)        # noise, size, approximation
 assert abs(extra / spread**2 - 1) < 0.12
@@ -241,4 +254,6 @@
     print(f"3D q = {q_box*np.sqrt(j+1):.2f} nm^-1: S Monte Carlo {S_mc[j]:.4f},"
           f" Percus-Yevick {S_py[j]:.4f}")
+print(f"Monte Carlo S at q = {q_box*np.sqrt(27):.2f} nm^-1"
+      f" (crystal-order check): {plain[9]:.2f}")
 print(f"Incoherent addition: Monte Carlo {extra:.4f}, d^2 {spread**2:.4f}")
 print(f"Cross-section 4 pi a^2: {4*np.pi*a**2:.5f} nm^2")
```

The mended program passes:

```
Number density: 4.40 nm^-3; diameter: 0.57 nm
Temperature: 295 K; molar mass: 88.2 g/mol
Scattering length a: -0.050 nm; amplitude spread d: 0.20
Packing fraction: 0.4267
S(0) Percus-Yevick: 0.0315; 1/S(0): 31.8
S(0) from Carnahan-Starling pressure: 0.0342
Curvature S2: 0.00076 nm^2
Isothermal compressibility from S(0): 1.76 GPa^-1
Hard rods, var N/<N>: sum 0.0400, compressibility 0.0400
1D wave loss / independent loss, hard rods: 0.0452
1D structure factor S(2k), hard rods: 0.0444
1D wave loss / independent loss, random places: 1.021
3D q = 2.16 nm^-1: S Monte Carlo 0.0363, Percus-Yevick 0.0353
3D q = 3.06 nm^-1: S Monte Carlo 0.0427, Percus-Yevick 0.0397
Monte Carlo S at q = 11.23 nm^-1 (crystal-order check): 1.66
Incoherent addition: Monte Carlo 0.0393, d^2 0.0400
Cross-section 4 pi a^2: 0.03142 nm^2
Independent-molecule mean free path: 6.96 nm
Columns: E meV | k nm^-1 | <S>_el | <S>_m | L_el nm | L_m nm | L_el/L_gas
   10.0 | 0.512 | 0.0319 | 0.0320 | 100.66 | 100.47 | 14.47
   38.1 | 1.000 | 0.0331 | 0.0336 | 99.03 | 98.30 | 14.24
  100.0 | 1.620 | 0.0359 | 0.0375 | 95.30 | 93.38 | 13.70
  300.0 | 2.806 | 0.0483 | 0.0549 | 81.90 | 76.23 | 11.77
 1000.0 | 5.123 | 0.2346 | 0.3530 | 26.35 | 18.41 | 3.79
 3000.0 | 8.874 | 0.8340 | 0.9337 | 8.28 | 7.43 | 1.19
Thermal L_el with d = 0: 218.9 nm; gain at d = 0: 30.3
Walk at 1 eV, L_m/L_el: walk 0.663, formula 0.665
Mobility, independent molecules: 97.3 cm^2/(V s)
Mobility, liquid with d = 0.2: 1361 cm^2/(V s)
Mobility, liquid with d = 0: 2951 cm^2/(V s)
Mobility from Boltzmann integral, d = 0.2: 1361 cm^2/(V s)
Mean potential V0 from a: -0.105 eV
Thermal k*L: independent 7.0, liquid 99.1
Thermal electron speed: 116 km/s; isothermal sound speed: 0.94 km/s
Largest sound-wave energy transfer / electron energy (isothermal speed): 0.032
Largest sound-wave quantum / kT (isothermal speed): 0.049
Local-field factor on exciting wave only (estimate): 0.82
Partial factor on mean free path, from exciting wave only: 1.50
Polarizability from index 1.36: 0.0120 nm^3
Free-molecule polarization term at thermal k: 0.237 nm
Field where drift speed at zero-field mobility equals isothermal sound speed: 6.91e-05 MV/cm
OK
```
